# Electron Density and Scatterer Density in a Compensated Semiconductor: verification in Python

```python
"""
Result under test: with fully ionized donors N_D and acceptors N_A,
  electron density            n   = N_D - N_A   (charge balance),
  ionized-scatterer density   N_I = N_D + N_A   (count of charged centres).
Symbols: K = N_A/N_D; Ef = Fermi level measured from the conduction-band edge;
n1 = (Nc/2) exp(-donor_depth/kT); a = effective Bohr radius; L = Debye length;
k = electron wave number; sigma = transport (momentum-loss) cross-section.
Densities are in cm^-3, energies in eV, scattering lengths in nm.
Material parameters are rough typical values for beta-Ga2O3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gamma, spherical_jn, spherical_yn

N_D, N_A = 1.0e17, 6.0e16
GAP, MASS_E, MASS_H, EPS_R = 4.8, 0.28, 3.0, 10.0
DONOR_DEPTH, ACCEPTOR_DEPTH = 0.04, 0.8
MU_PHONON = 200.0
T_ROOM = 300.0
e, hbar, m0 = const.e, const.hbar, const.m_e
eps = EPS_R * const.epsilon_0
mass = MASS_E * m0
net, total = N_D - N_A, N_D + N_A


def kt_ev(T):
    return const.k * T / e


def band_density(mass_ratio, T):
    """Effective density of states in cm^-3."""
    return 2 * (mass_ratio * m0 * const.k * T
                / (2 * np.pi * hbar**2))**1.5 * 1e-6


nodes, weights = np.polynomial.legendre.leggauss(400)
t_max = np.sqrt(70.0)
t_grid, t_weight = 0.5 * t_max * (nodes + 1), 0.5 * t_max * weights


def fermi_half(eta):
    """Normalized Fermi-Dirac integral of order 1/2, by quadrature."""
    return 4 / np.sqrt(np.pi) * np.sum(
        t_weight * t_grid**2 * expit(eta - t_grid**2))


def populations(Ef, T, gap, donor_depth):
    kt = kt_ev(T)
    n = band_density(MASS_E, T) * fermi_half(Ef / kt)
    p = band_density(MASS_H, T) * fermi_half((-gap - Ef) / kt)
    donors_plus = N_D * expit((-donor_depth - Ef) / kt - np.log(2))
    acceptors_minus = N_A * expit((Ef + ACCEPTOR_DEPTH) / kt)
    return n, p, donors_plus, acceptors_minus


def solve_neutrality(T, gap=GAP, donor_depth=DONOR_DEPTH):
    def charge(Ef):
        n, p, dp, am = populations(Ef, T, gap, donor_depth)
        return p + dp - n - am
    Ef = brentq(charge, -gap - 0.3, 0.5, xtol=1e-14, rtol=1e-14)
    return (Ef,) + populations(Ef, T, gap, donor_depth)


# --- Full ionization: donor level lifted far above the band edge ---
Ef_full, n_full, p_full, dp_full, am_full = solve_neutrality(
    T_ROOM, donor_depth=-0.5)
assert abs(n_full / net - 1) < 1e-6
assert abs((dp_full + am_full) / total - 1) < 1e-6

# --- Narrow gap: thermal pairs matter and the simple difference fails ---
gap_narrow = 0.3
_, n_narrow, _, _, _ = solve_neutrality(T_ROOM, gap_narrow, -0.5)
ni_narrow = np.sqrt(band_density(MASS_E, T_ROOM) * band_density(MASS_H, T_ROOM)
                    ) * np.exp(-gap_narrow / (2 * kt_ev(T_ROOM)))
n_quadratic = net / 2 + np.sqrt(net**2 / 4 + ni_narrow**2)
# Tolerance covers the Boltzmann approximation in the closed form.
assert abs(n_narrow / n_quadratic - 1) < 2e-2
assert n_narrow > 1.5 * net

# --- Finite donor depth: incomplete ionization ---
partial = {}
for T in (300.0, 400.0, 500.0):
    Ef, n, p, dp, am = solve_neutrality(T)
    n1 = band_density(MASS_E, T) / 2 * np.exp(-DONOR_DEPTH / kt_ev(T))
    b = N_A + n1
    n_closed = (-b + np.sqrt(b**2 + 4 * n1 * net)) / 2
    # Tolerance covers the Boltzmann approximation in the closed form.
    assert abs(n / n_closed - 1) < 5e-3
    # A few deep acceptors lose their electron to the band when hot.
    empty = band_density(MASS_E, T) / n * np.exp(-ACCEPTOR_DEPTH / kt_ev(T))
    assert abs((dp + am) / (n + 2 * N_A * (1 - empty)) - 1) < 1e-7
    partial[T] = (n, dp + am, dp / N_D, n1, empty)

# --- Random dopant positions: do opposite charges cancel in scattering? ---
rng = np.random.default_rng(7)
box = 100.0                                   # nm
count_d = int(round(N_D * (box * 1e-7)**3))
count_a = int(round(N_A * (box * 1e-7)**3))
q = 2 * np.pi * 5 / box                       # nm^-1, fits the periodic box
pair_distance = 1.0                           # nm
configs = 4000
pos_d = rng.uniform(0, box, (configs, count_d, 3))
pos_a = rng.uniform(0, box, (configs, count_a, 3))
direction = rng.normal(size=(configs, count_a, 3))
direction /= np.linalg.norm(direction, axis=2, keepdims=True)
pos_paired = pos_d[:, :count_a] + pair_distance * direction


def scattering_strength(donors, acceptors):
    amplitude = (np.exp(1j * q * donors).sum(axis=1)
                 - np.exp(1j * q * acceptors).sum(axis=1))
    return np.mean(np.abs(amplitude)**2)


strength_random = scattering_strength(pos_d, pos_a)
strength_paired = scattering_strength(pos_d, pos_paired)
qd = q * pair_distance
paired_formula = count_d + count_a - 2 * count_a * np.sin(qd) / qd
# Sampling error is about one per cent.
assert abs(strength_random / (count_d + count_a) - 1) < 0.05
assert abs(strength_paired / paired_formula - 1) < 0.05

# --- One screened charge: Born formula and partial waves ---
a = 4 * np.pi * eps * hbar**2 / (mass * e**2) * 1e9
L = np.sqrt(eps * const.k * T_ROOM / (e**2 * net * 1e6)) * 1e9


def wave_number(x):
    """Wave number in nm^-1 at energy x*kT."""
    return np.sqrt(2 * mass * x * const.k * T_ROOM) / hbar * 1e-9


def sigma_born(k):
    b = 4 * k**2 * L**2
    return 2 * np.pi / (a**2 * k**4) * (np.log1p(b) - b / (1 + b))


def sigma_waves(k, charge, dx=5e-4, l_max=121):
    """charge > 0 repels the electron; radial equation on a log grid."""
    l = np.arange(l_max + 1)
    x = np.arange(np.log(1e-4 * a), np.log(12 * L), dx)
    r = np.exp(x)
    radial = r**2 * (2 * charge / (a * r) * np.exp(-r / L) - k**2)
    T_num = dx**2 / 12 * ((l + 0.5)**2 + radial[:, None])
    U_num = (2 + 10 * T_num) / (1 - T_num)
    ratio = np.exp((l + 0.5) * dx)
    for i in range(1, len(x) - 1):
        ratio = U_num[i] - 1 / ratio
    ratio = ratio * (1 - T_num[-2]) / (1 - T_num[-1])
    r1, r2 = r[-2], r[-1]
    g1, g2 = np.sqrt(r1), np.sqrt(r2)
    top = ratio * g1 * spherical_jn(l, k * r1) - g2 * spherical_jn(l, k * r2)
    low = ratio * g1 * spherical_yn(l, k * r1) - g2 * spherical_yn(l, k * r2)
    delta = np.arctan(top / low)
    return 4 * np.pi / k**2 * np.sum(
        (l[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)


k3 = wave_number(3.0)


def angular_integrand(theta):
    transfer = 2 * k3 * np.sin(theta / 2)
    amplitude = (2 / a) / (transfer**2 + 1 / L**2)
    return 2 * np.pi * np.sin(theta) * (1 - np.cos(theta)) * amplitude**2


sigma_angle = quad(angular_integrand, 0, np.pi, points=[0.05, 0.3],
                   limit=300)[0]
assert abs(sigma_angle / sigma_born(k3) - 1) < 1e-6
weak = 0.05
weak_mean = 0.5 * (sigma_waves(k3, weak) + sigma_waves(k3, -weak)) / weak**2
assert abs(weak_mean / sigma_born(k3) - 1) < 0.01

sign_table = {}
for x in (1.0, 3.0, 6.0):
    k = wave_number(x)
    sign_table[x] = (sigma_waves(k, -1.0) / sigma_born(k),
                     sigma_waves(k, +1.0) / sigma_born(k))
coarse = sigma_waves(k3, -1.0, dx=1e-3) / sigma_born(k3)
assert abs(coarse / sign_table[3.0][0] - 1) < 5e-3
weighted_count = N_D * sign_table[3.0][0] + N_A * sign_table[3.0][1]


# --- Impurity-limited mobility from the energy-averaged relaxation time ---
def impurity_mobility(density):
    def integrand(x):
        k = wave_number(x)
        speed = hbar * k * 1e9 / mass
        tau = 1 / (density * 1e6 * speed * sigma_born(k) * 1e-18)
        return x**1.5 * np.exp(-x) * tau
    mean_tau = quad(integrand, 1e-4, 40, limit=300)[0] / gamma(2.5)
    return e * mean_tau / mass * 1e4


mu_comp, mu_clean = impurity_mobility(total), impurity_mobility(net)
b3 = 4 * k3**2 * L**2
brooks_herring = (64 * np.sqrt(np.pi) * eps**2
                  * (2 * const.k * T_ROOM)**1.5
                  / (total * 1e6 * e**3 * np.sqrt(mass)
                     * (np.log1p(b3) - b3 / (1 + b3)))) * 1e4
# The closed formula freezes a slowly varying logarithm at 3 kT.
assert abs(mu_comp / brooks_herring - 1) < 0.10
# Matthiessen's rule ignores the energy dependence of the scattering rates,
# so it understates the mobility loss caused by compensation.
mu_total_comp = 1 / (1 / mu_comp + 1 / MU_PHONON)
mu_total_clean = 1 / (1 / mu_clean + 1 / MU_PHONON)

# --- Report ---
Nc = band_density(MASS_E, T_ROOM)
print(f"donors N_D = {N_D:.2e} cm^-3, acceptors N_A = {N_A:.2e} cm^-3")
print(f"compensation ratio K = {N_A / N_D:.2f}")
print(f"full ionization: n = {n_full:.3e} cm^-3")
print(f"full ionization: N_I = {dp_full + am_full:.3e} cm^-3")
print(f"ratio N_I/n = {(dp_full + am_full) / n_full:.3f}")
print(f"100 nm cube: {count_d} donors, {count_a} acceptors, "
      f"{n_full * (box * 1e-7)**3:.1f} electrons")
print(f"inputs: gap {GAP} eV, masses {MASS_E} and {MASS_H}, eps_r {EPS_R}")
print(f"inputs: donor depth {DONOR_DEPTH} eV, "
      f"acceptor depth {ACCEPTOR_DEPTH} eV")
print(f"kT at 300 K = {kt_ev(T_ROOM):.5f} eV, Nc = {Nc:.3e} cm^-3")
print(f"Fermi level, full ionization, 300 K = {Ef_full:.4f} eV")
print(f"hole density at 300 K = {p_full:.1e} cm^-3")
print(f"degeneracy correction n/(sqrt(8) Nc) = "
      f"{100 * net / (np.sqrt(8) * Nc):.2f} %")
print(f"narrow-gap test: gap {gap_narrow} eV, n_i = {ni_narrow:.3e} cm^-3")
print(f"narrow-gap n: solved {n_narrow:.3e}, "
      f"formula {n_quadratic:.3e} cm^-3")
for T, (n, scatterers, fraction, n1, empty) in partial.items():
    print(f"{T:.0f} K, finite depth: n1 = {n1:.3e} cm^-3, "
          f"donors ionized {100 * fraction:.1f} %")
    print(f"   n = {n:.3e} cm^-3 ({100 * (n / net - 1):.1f} %), "
          f"N_I = {scatterers:.3e} cm^-3 ({100 * (scatterers / total - 1):.1f} %)")
    print(f"   empty fraction of acceptors = {empty:.1e}")
print(f"random dopants: q = {q:.3f} nm^-1, strength = "
      f"{strength_random:.1f} (sum of counts {count_d + count_a})")
print(f"all acceptors paired at {pair_distance} nm: strength = "
      f"{strength_paired:.1f} (formula {paired_formula:.1f})")
print(f"Bohr radius a = {a:.3f} nm, Debye length L = {L:.2f} nm")
print(f"at 3 kT: k = {k3:.3f} nm^-1, 1/(k a) = {1 / (k3 * a):.3f}")
print(f"Born transport cross-section at 3 kT = {sigma_born(k3):.2f} nm^2")
print(f"weak-charge partial waves / Born = "
      f"{weak_mean / sigma_born(k3):.4f}")
for x, (attractive, repulsive) in sign_table.items():
    print(f"{x:.0f} kT: donor/Born = {attractive:.3f}, "
          f"acceptor/Born = {repulsive:.3f}")
print(f"Born-equivalent scatterer density at 3 kT = "
      f"{weighted_count:.3e} cm^-3")
print(f"impurity-limited mobility, compensated = {mu_comp:.0f} cm2/Vs")
print(f"Brooks-Herring formula, compensated = {brooks_herring:.0f} cm2/Vs")
print(f"impurity-limited mobility, N_A = 0, same n = {mu_clean:.0f} cm2/Vs")
print(f"phonon-limited mobility (rough input) = {MU_PHONON:.0f} cm2/Vs")
print(f"total mobility (Matthiessen estimate): compensated {mu_total_comp:.1f}, "
      f"uncompensated {mu_total_clean:.1f} cm2/Vs")
print("all tests passed")
```

Running it gives:

```
donors N_D = 1.00e+17 cm^-3, acceptors N_A = 6.00e+16 cm^-3
compensation ratio K = 0.60
full ionization: n = 4.000e+16 cm^-3
full ionization: N_I = 1.600e+17 cm^-3
ratio N_I/n = 4.000
100 nm cube: 100 donors, 60 acceptors, 40.0 electrons
inputs: gap 4.8 eV, masses 0.28 and 3.0, eps_r 10.0
inputs: donor depth 0.04 eV, acceptor depth 0.8 eV
kT at 300 K = 0.02585 eV, Nc = 3.718e+18 cm^-3
Fermi level, full ionization, 300 K = -0.1171 eV
hole density at 300 K = 2.8e-59 cm^-3
degeneracy correction n/(sqrt(8) Nc) = 0.38 %
narrow-gap test: gap 0.3 eV, n_i = 6.651e+16 cm^-3
narrow-gap n: solved 8.918e+16, formula 8.945e+16 cm^-3
300 K, finite depth: n1 = 3.956e+17 cm^-3, donors ionized 92.4 %
   n = 3.241e+16 cm^-3 (-19.0 %), N_I = 1.524e+17 cm^-3 (-4.7 %)
   empty fraction of acceptors = 4.2e-12
400 K, finite depth: n1 = 8.968e+17 cm^-3, donors ionized 96.1 %
   n = 3.612e+16 cm^-3 (-9.7 %), N_I = 1.561e+17 cm^-3 (-2.4 %)
   empty fraction of acceptors = 1.3e-08
500 K, finite depth: n1 = 1.581e+18 cm^-3, donors ionized 97.7 %
   n = 3.767e+16 cm^-3 (-5.8 %), N_I = 1.577e+17 cm^-3 (-1.5 %)
   empty fraction of acceptors = 1.8e-06
random dopants: q = 0.314 nm^-1, strength = 159.5 (sum of counts 160)
all acceptors paired at 1.0 nm: strength = 40.8 (formula 42.0)
Bohr radius a = 1.890 nm, Debye length L = 18.90 nm
at 3 kT: k = 0.755 nm^-1, 1/(k a) = 0.701
Born transport cross-section at 3 kT = 30.89 nm^2
weak-charge partial waves / Born = 0.9995
1 kT: donor/Born = 0.817, acceptor/Born = 0.589
3 kT: donor/Born = 0.925, acceptor/Born = 0.803
6 kT: donor/Born = 0.963, acceptor/Born = 0.891
Born-equivalent scatterer density at 3 kT = 1.407e+17 cm^-3
impurity-limited mobility, compensated = 3472 cm2/Vs
Brooks-Herring formula, compensated = 3537 cm2/Vs
impurity-limited mobility, N_A = 0, same n = 13889 cm2/Vs
phonon-limited mobility (rough input) = 200 cm2/Vs
total mobility (Matthiessen estimate): compensated 189.1, uncompensated 197.2 cm2/Vs
all tests passed
```
